**Scissors shift and static susceptibility: velocity elements must be rescaled**

For a scissors Hamiltonian H + ΔP_c with a fixed projector P_c on the empty bands, an interband velocity element M at pair energy E becomes M(E+Δ)/E, while the position element |M|/E is unchanged. The program asserts the velocity rule by differentiating the shifted Hamiltonian numerically, on a gapped honeycomb lattice and on a random six-band model. It also asserts that the resulting sheet susceptibility agrees with the energy curvature of long supercells in a cosine potential, a calculation that uses no velocities. Further assertions cover the consistent current response, the bounds on the error, the small-shift factor of three, and the closed forms for massive Dirac valleys. With rough parameters in the regime of the valley bands of monolayer MoS2, the output shows 1.84 nm without a shift, 1.39 nm with the correct treatment, and 0.79 nm when only the energies are shifted. Shifting only the energies in the full current response gives a false metallic divergence at low frequency. The last part of the output gives crude estimates of effects outside the model. The part of the assumed all-band susceptibility that the honeycomb lattice does not supply is assigned to pairs at 4 eV, although in MoS2 much of it comes from the valley bands themselves, away from the K points. Electron–hole attraction enters only as a rigid lowering of the pair energies, which gives 1.74 nm. This captures only about half of the rise: solving the static response of the lattice model with the screened attraction gives about 2.1 nm, above the unshifted 1.84 nm.

## Verification by program

```python
"""Scissors shift and static electronic susceptibility.

Result under test: for H_shifted = H + shift * P_empty, interband velocity
elements grow by (E + shift)/E, position elements stay fixed, and
    chi_right = (g e^2/(eps0 A)) < 2 |M|^2 / (E^2 (E + shift)) >.
Shifting energies alone in the velocity form gives the too small
    chi_naive = (g e^2/(eps0 A)) < 2 |M|^2 / (E + shift)^3 >.
E: vertical pair energy (eV); M = <c|dH/dkx|v> = hbar*velocity (eV nm);
A: cell area (nm^2); g: spin factor; < >: average over the Brillouin zone.
chi is a sheet susceptibility (nm). Model: gapped honeycomb lattice with
rough inputs in the regime of the valley bands of monolayer MoS2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Inputs (rough typical values)
a = 0.318            # lattice constant, nm
hbar_v = 0.35        # valley velocity times hbar, eV nm
gap = 1.7            # unshifted gap, eV
shift = 0.8          # scissors shift, eV
spin = 2
total_rough = 8.0    # unshifted sheet susceptibility with all bands, nm
remote_energy = 4.0  # pair energy assumed for the part beyond the honeycomb, eV
so_split = 0.15      # valence spin-orbit splitting, eV
stretch = 0.1        # growth of the shift per eV of pair energy
narrowing = 0.05     # thermal gap narrowing at 300 K, eV
temperature = 300.0  # K

coul = const.e / const.epsilon_0 * 1e9        # e^2/eps0 in eV nm
hop = 2 * hbar_v / (np.sqrt(3) * a)
cell = a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
area = abs(np.linalg.det(cell))
recip = 2 * np.pi * np.linalg.inv(cell).T
first_bond = cell.sum(axis=0) / 3
bonds = np.array([first_bond, first_bond - cell[0], first_bond - cell[1]])
pref = spin * coul / area


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def dagger(x):
    return np.conj(np.swapaxes(x, -1, -2))


def bloch(k, energy_gap=gap):
    f = hop * np.exp(1j * (k @ bonds.T)).sum(axis=-1)
    h = np.zeros(f.shape + (2, 2), complex)
    h[..., 0, 0], h[..., 1, 1] = energy_gap / 2, -energy_gap / 2
    h[..., 0, 1], h[..., 1, 0] = f, np.conj(f)
    return h


def pairs(k, energy_gap=gap, axis=0):
    """Pair energies and |M|^2 from the analytic derivative of H."""
    e, u = np.linalg.eigh(bloch(k, energy_gap))
    df = hop * (1j * bonds[:, axis] * np.exp(1j * (k @ bonds.T))).sum(-1)
    dh = np.zeros(df.shape + (2, 2), complex)
    dh[..., 0, 1], dh[..., 1, 0] = df, np.conj(df)
    m = dagger(u) @ dh @ u
    return e[..., 1] - e[..., 0], np.abs(m[..., 1, 0]) ** 2


def add_scissors(h, n_filled, delta):
    empty = np.linalg.eigh(h)[1][..., :, n_filled:]
    return h + delta * empty @ dagger(empty)


def numeric_derivatives(k, delta, step=0.01):
    """First and second kx differences of shifted H, in the band basis."""
    dk = np.array([step, 0.0])
    plus, mid, minus = [add_scissors(bloch(q), 1, delta)
                        for q in (k + dk, k, k - dk)]
    u = np.linalg.eigh(bloch(k))[1]
    first = dagger(u) @ ((plus - minus) / (2 * step)) @ u
    second = dagger(u) @ ((plus - 2 * mid + minus) / step**2) @ u
    return first, second


mesh = 60
frac = np.arange(mesh) / mesh
k_grid = np.array([[x, y] for x in frac for y in frac]) @ recip
E, M2 = pairs(k_grid)


def chi_right_of(delta, e=E, m2=M2):
    return pref * np.mean(2 * m2 / (e**2 * (e + delta)))


def chi_naive_of(delta, e=E, m2=M2):
    return pref * np.mean(2 * m2 / (e + delta) ** 3)


chi_0 = chi_right_of(0.0)
chi_right = chi_right_of(shift)
chi_naive = chi_naive_of(shift)

# The response is isotropic in the plane
E_y, M2_y = pairs(k_grid, axis=1)
assert abs(chi_right_of(shift, E_y, M2_y) / chi_right - 1) < 1e-6

# Velocity rule on the lattice: differentiate the shifted Hamiltonian
first, second = numeric_derivatives(k_grid, shift)
M2_shifted = np.abs(first[:, 1, 0]) ** 2
assert np.max(np.abs(M2_shifted - M2 * ((E + shift) / E) ** 2)) < 1e-4

# Velocity rule with several filled and several empty bands
rng = np.random.default_rng(3)
raw = rng.normal(size=(2, 6, 6)) + 1j * rng.normal(size=(2, 6, 6))
onsite = np.diag([-6.0, -5, -4, 4, 5, 6]) + 0.2 * (raw[0] + dagger(raw[0]))


def six_band(k):
    t = 0.3 * raw[1] * np.exp(1j * k)
    return onsite + t + dagger(t)


k0, dk0 = 0.7, 1e-4
e6, u6 = np.linalg.eigh(six_band(k0))
plain, moved = [dagger(u6) @ (add_scissors(six_band(k0 + dk0), 3, d)
                - add_scissors(six_band(k0 - dk0), 3, d)) @ u6 / (2 * dk0)
                for d in (0.0, shift)]
pair6 = e6[3:, None] - e6[None, :3]
assert np.allclose(moved[3:, :3], plain[3:, :3] * (1 + shift / pair6),
                   atol=1e-6)
assert np.allclose(moved[:3, :3], plain[:3, :3], atol=1e-6)
assert np.allclose(moved[3:, 3:], plain[3:, 3:], atol=1e-6)
assert np.max(np.abs(moved[3:, :3] - plain[3:, :3])) > 1e-3


def chi_supercell(delta, n_cells, n_k=24, amplitude=0.01):
    """Energy curvature under amplitude*cos(q.r); no velocities used."""
    angle = 2 * np.pi * np.arange(n_cells) / n_cells
    wave = np.diag(np.concatenate(
        [np.cos(angle), np.cos(angle + 2 * np.pi / (3 * n_cells))]))
    one = np.eye(n_cells)
    change = 0.0
    for phase in 2 * np.pi * np.arange(n_k) / n_k:
        ab = hop * ((1 + np.exp(-1j * phase)) * one + np.roll(one, -1, axis=1))
        h = np.block([[gap / 2 * one, ab], [dagger(ab), -gap / 2 * one]])
        e, u = np.linalg.eigh(h)
        empty = u[:, n_cells:]
        h = h + delta * empty @ dagger(empty)
        for sign in (1, -1):
            e_field = np.linalg.eigvalsh(h + sign * amplitude * wave)
            change += e_field[:n_cells].sum() - e[:n_cells].sum()
    curvature = change / (amplitude**2 * n_k * n_cells)
    q = np.linalg.norm(recip[0]) / n_cells
    return -2 * pref * curvature / q**2


direct = {}
for delta in (0.0, shift):
    coarse, fine = chi_supercell(delta, 40), chi_supercell(delta, 80)
    direct[delta] = (coarse, fine, (4 * fine - coarse) / 3)
assert abs(direct[0.0][2] / chi_0 - 1) < 1e-3
assert abs(direct[shift][2] / chi_right - 1) < 1e-3
assert abs(direct[shift][2] / chi_naive - 1) > 0.2


# Current response: consistent ingredients agree with the position form
def chi_current(m2, e, diamagnetic, w):
    return pref * np.mean(2 * m2 * e / (e**2 - w**2) - diamagnetic) / w**2


E_s = E + shift
D_shifted = second[:, 0, 0].real
D_plain = numeric_derivatives(k_grid, 0.0)[1][:, 0, 0].real
para_shifted = np.mean(2 * M2_shifted / E_s)
assert abs(np.mean(D_shifted) / para_shifted - 1) < 1e-4
for w in (0.5, 2.8 + 0.1j):
    position_form = pref * np.mean(2 * M2 / E**2 * E_s / (E_s**2 - w**2))
    current_form = chi_current(M2_shifted, E_s, D_shifted, w)
    assert abs(current_form / position_form - 1) < 1e-3
w_low = 0.5
chi_low = chi_current(M2_shifted, E_s, D_shifted, w_low)
false_metal = chi_current(M2, E_s, D_plain, w_low)
false_metal_half = chi_current(M2, E_s, D_plain, w_low / 2)
assert false_metal < 0 and 3 < false_metal_half / false_metal < 6

# Bounds and the small-shift factor three
edge = gap / (gap + shift)
assert edge**2 < chi_naive / chi_right < 1 and chi_right < chi_0
tiny = 1e-4
triple = (chi_0 - chi_naive_of(tiny)) / (chi_0 - chi_right_of(tiny))
assert abs(triple - 3) < 1e-3

# Massive Dirac valleys: closed forms against k quadrature of spinors
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])


def dirac_quadrature(weight):
    def integrand(k):
        e, u = np.linalg.eigh(hbar_v * k * sx + gap / 2 * sz)
        m2 = sum(abs(u[:, 1].conj() @ (hbar_v * s) @ u[:, 0]) ** 2
                 for s in (sx, sy)) / 2
        return k / (2 * np.pi) * 2 * m2 * weight(e[1] - e[0])
    return 2 * spin * coul * quad(integrand, 0, np.inf, epsrel=1e-8)[0]


d = shift / gap
L = np.log(1 + d)
F_0 = 4 / 3
F_right = L / d + 1 / (2 * d) - 1 / d**2 + L / d**3
F_naive = (1 / (1 + d) - d / (2 * (1 + d) ** 2) + L / d**3
           - 1 / (d**2 * (1 + d)) - 1 / (2 * d * (1 + d) ** 2))
dirac = [coul * F / (2 * np.pi * gap) for F in (F_0, F_right, F_naive)]
weights = (lambda e: 1 / e**3, lambda e: 1 / (e**2 * (e + shift)),
           lambda e: 1 / (e + shift) ** 3)
for closed, weight in zip(dirac, weights):
    assert abs(dirac_quadrature(weight) / closed - 1) < 1e-5

# Crude estimates of neglected effects
remote = total_rough - chi_0
remote_edge = remote_energy / (remote_energy + shift)
total_right = chi_right + remote * remote_edge
total_naive = chi_naive + remote * remote_edge**3


def exciton_binding(length, kinetic=2 * hbar_v**2 / gap):
    """1s variational binding (eV) in the Rytova-Keldysh potential."""
    def energy(radius):
        attraction = quad(lambda s: (1 + s**2 / 4) ** -1.5
                          / (1 + length * s / radius), 0, np.inf)[0] / radius
        return kinetic / radius**2 - coul / (4 * np.pi) * attraction
    best = minimize_scalar(energy, bounds=(0.01, 10), method="bounded",
                           options={"xatol": 1e-8})
    return -best.fun


hydrogen_2d = (coul / (4 * np.pi)) ** 2 / (2 * hbar_v**2 / gap)
assert abs(exciton_binding(0.0) / hydrogen_2d - 1) < 1e-5
bind_right = exciton_binding(total_right / 2)
bind_naive = exciton_binding(total_naive / 2)
assert bind_naive > bind_right
chi_exciton = chi_right_of(shift - bind_right)
chi_so = np.mean([chi_right_of(shift, *pairs(k_grid, gap + s * so_split / 2))
                  for s in (1, -1)])
chi_stretch = chi_right_of(shift + stretch * (E - gap))
chi_warm = chi_right_of(shift - narrowing)
kT = const.k * temperature / const.e
carriers = np.exp(-(gap + shift) / (2 * kT))

# Band edge at the K point
k_edge = np.array([[4 * np.pi / (3 * a), 0.0]])
E_K, M2_K = pairs(k_edge)
M_K = np.sqrt(M2_K[0])
M_K_shifted = abs(numeric_derivatives(k_edge, shift)[0][0, 1, 0])
assert abs(E_K[0] - gap) < 1e-9

show("lattice constant", a, "nm", 3)
show("hbar v input", hbar_v, "eV nm", 2)
show("gap", gap, "eV", 2)
show("scissors shift", shift, "eV", 2)
show("hopping", hop, "eV")
show("cell area", area, "nm^2", 5)
show("e^2/eps0", coul, "eV nm")
show("K point: M unshifted", M_K, "eV nm")
show("K point: M shifted", M_K_shifted, "eV nm")
show("K point: position element, unshifted", M_K / gap, "nm")
show("K point: position element, shifted", M_K_shifted / (gap + shift), "nm")
show("chi unshifted", chi_0, "nm")
show("chi right", chi_right, "nm")
show("chi naive", chi_naive, "nm")
show("right/unshifted", chi_right / chi_0)
show("naive/unshifted", chi_naive / chi_0)
show("naive/right", chi_naive / chi_right)
show("lower bound of naive/right = onset absorption factor", edge**2)
show("naive reduction/right reduction",
     (chi_0 - chi_naive) / (chi_0 - chi_right))
show("same for shift 0.0001 eV", triple)
for delta, name in ((0.0, "unshifted"), (shift, "shifted")):
    for value, size in zip(direct[delta], ("40 cells", "80 cells", "q to 0")):
        show(f"supercell {name}, {size}", value, "nm")
show("mean diamagnetic term, shifted", np.mean(D_shifted), "eV nm^2", 5)
show("mean 2M^2/E, shifted", para_shifted, "eV nm^2", 5)
show("current form at 0.5 eV, consistent", chi_low, "nm")
show("current form at 0.5 eV, energies only", false_metal, "nm")
show("current form at 0.25 eV, energies only", false_metal_half, "nm")
show("Dirac F unshifted", F_0)
show("Dirac F right", F_right)
show("Dirac F naive", F_naive)
for value, name in zip(dirac, ("unshifted", "right", "naive")):
    show(f"Dirac chi {name}", value, "nm")
show("rough all-band chi, input", total_rough, "nm", 1)
show("pair energy assumed for the rest, input", remote_energy, "eV", 1)
show("rest of all-band chi beyond honeycomb, unshifted", remote, "nm", 2)
show("all-band chi right", total_right, "nm", 2)
show("all-band chi naive", total_naive, "nm", 2)
show("exciton binding, right screening", bind_right, "eV", 3)
show("exciton binding, naive screening", bind_naive, "eV", 3)
show("chi right, pairs lowered by binding", chi_exciton, "nm")
show("chi right, spin-orbit splitting 0.15 eV", chi_so, "nm")
show("chi right, shift growing 0.1 per eV", chi_stretch, "nm")
show("chi right, shift reduced by 0.05 eV", chi_warm, "nm")
print(f"thermal carrier factor at 300 K: {carriers:.1e}")
print("done: every assertion held")
```

Running it gives:

```
lattice constant: 0.318 nm
hbar v input: 0.35 eV nm
gap: 1.70 eV
scissors shift: 0.80 eV
hopping: 1.2709 eV
cell area: 0.08758 nm^2
e^2/eps0: 18.0951 eV nm
K point: M unshifted: 0.3500 eV nm
K point: M shifted: 0.5147 eV nm
K point: position element, unshifted: 0.2059 nm
K point: position element, shifted: 0.2059 nm
chi unshifted: 1.8445 nm
chi right: 1.3869 nm
chi naive: 0.7923 nm
right/unshifted: 0.7519
naive/unshifted: 0.4295
naive/right: 0.5713
lower bound of naive/right = onset absorption factor: 0.4624
naive reduction/right reduction: 2.2991
same for shift 0.0001 eV: 2.9999
supercell unshifted, 40 cells: 1.8295 nm
supercell unshifted, 80 cells: 1.8408 nm
supercell unshifted, q to 0: 1.8445 nm
supercell shifted, 40 cells: 1.3772 nm
supercell shifted, 80 cells: 1.3844 nm
supercell shifted, q to 0: 1.3868 nm
mean diamagnetic term, shifted: 0.03996 eV nm^2
mean 2M^2/E, shifted: 0.03996 eV nm^2
current form at 0.5 eV, consistent: 1.4215 nm
current form at 0.5 eV, energies only: -10.6423 nm
current form at 0.25 eV, energies only: -45.0172 nm
Dirac F unshifted: 1.3333
Dirac F right: 1.0671
Dirac F naive: 0.7100
Dirac chi unshifted: 2.2588 nm
Dirac chi right: 1.8078 nm
Dirac chi naive: 1.2028 nm
rough all-band chi, input: 8.0 nm
pair energy assumed for the rest, input: 4.0 eV
rest of all-band chi beyond honeycomb, unshifted: 6.16 nm
all-band chi right: 6.52 nm
all-band chi naive: 4.35 nm
exciton binding, right screening: 0.658 eV
exciton binding, naive screening: 0.877 eV
chi right, pairs lowered by binding: 1.7412 nm
chi right, spin-orbit splitting 0.15 eV: 1.3895 nm
chi right, shift growing 0.1 per eV: 1.3556 nm
chi right, shift reduced by 0.05 eV: 1.4085 nm
thermal carrier factor at 300 K: 1.0e-21
done: every assertion held
```
